# Cubic-cost GW with separable density fitting, tested on a model chain: test program

```python
"""Separable density fitting (interpolation points) and cubic space-time G0W0, SI units.
Model: 1D chain of dimers with softened Coulomb interaction, Hartree-Fock start.
Tests: Hadamard Gram identity, Cholesky = pivoted QR, least-squares fit, integrals,
exchange, chi0, pole bounds, Sigma_c (vs Casida poles and vs frequency convolution
on the fine grid), quasiparticle energies, linear N_k, counted cubic cost."""
import numpy as np
from scipy.linalg import qr, solve_triangular
from scipy.optimize import newton
from scipy.constants import hbar, m_e, e, epsilon_0, pi, angstrom as AA

BOND, CONTACT, SOFT, H = 2.7*AA, 4.0*AA, 1.0*AA, 0.15*AA
LEFT, RIGHT, SIG0 = 5.0*AA, 6.0*AA, 0.6*AA
NT = NW = 24
TOL = 1e-8
KE2 = e**2/(4*pi*epsilon_0)
ops = [0.0]                                  # multiply-adds: matrix products counted, solvers estimated

def mm(a, b):
    ops[0] += float(a.shape[0])*a.shape[1]*b.shape[1]
    return a @ b

def chain(ndim, scf):
    at = np.array([LEFT+d*(BOND+CONTACT)+s*BOND for d in range(ndim) for s in (0, 1)])
    ng = int(round((at[-1]+RIGHT)/H))-1
    j = np.arange(1, ng+1); x = j*H
    U = np.sqrt(2/(ng+1))*np.sin(pi*np.outer(j, j)/(ng+1))   # hard-wall sine basis
    hc = (U*(hbar**2*(j*pi/((ng+1)*H))**2/(2*m_e))) @ U
    hc -= np.diag((KE2/np.sqrt((x[:, None]-at)**2+SOFT**2)).sum(1))
    v = KE2/np.sqrt((x[:, None]-x)**2+SOFT**2)
    g = np.exp(-(x[:, None]-at)**2/(4*SIG0**2)); g /= np.linalg.norm(g, axis=0)
    P = g @ g.T                                              # superposed atoms
    for it in range(600):
        eps, c = np.linalg.eigh(hc+np.diag(v @ np.diag(P))-0.5*P*v)
        if not scf:
            break
        Pn = 2*c[:, :ndim] @ c[:, :ndim].T
        if abs(Pn-P).max() < 1e-8:
            break
        P = 0.5*(P+Pn)
    else:
        raise AssertionError("SCF not converged")
    n = 8*ndim
    return x, v, eps[:n], c[:, :n]/np.sqrt(H), ndim

def isdf(phi, v, tol, kmax=10**9):
    """Pivoted Cholesky of S=(phi phi^T)^2 elementwise; pair matrix never formed."""
    ng = len(phi); d = (phi**2).sum(1)**2; d0 = d.max()
    L = np.zeros((ng, ng)); piv = []; dp = []
    while d.max() > tol*d0 and len(piv) < min(kmax, ng):
        p = int(d.argmax()); k = len(piv)
        col = mm(phi, phi[[p]].T)[:, 0]**2 - mm(L[:, :k], L[[p], :k].T)[:, 0]
        L[:, k] = col/np.sqrt(d[p]); dp.append(d[p]); piv.append(p)
        d = d-L[:, k]**2; d[piv] = 0
    L = L[:, :len(piv)]
    zeta = solve_triangular(L[piv].T, L.T, lower=False).T
    ops[0] += ng*len(piv)**2/2
    return np.array(piv), zeta, H**2*mm(zeta.T, mm(v, zeta)), d.sum(), np.array(dp)

def fit(A, B):
    s = np.linalg.norm(A, axis=0)
    w = np.linalg.lstsq(A/s, B, rcond=1e-10)[0]/s[:, None]
    return w.T, abs(A @ w-B).max()

def spacetime(eps, f, V, no):
    """f[k,p] = phi_p(r_k). Returns Sigma_c(E) as a matrix function and details."""
    nk = len(f); mu = (eps[no]+eps[no-1])/2; D = eps[no]-eps[no-1]; Dmax = eps[-1]-eps[0]
    fo, fv, xo, xv = f[:, :no], f[:, no:], mu-eps[:no], eps[no:]-mu
    Y = 4*(mm(fo*xo, fo.T)*mm(fv, fv.T)+mm(fo, fo.T)*mm(fv*xv, fv.T))
    Ob = np.sqrt(Dmax**2+np.linalg.eigvals(mm(V, Y)).real.max()); ops[0] += 10.0*nk**3
    t = np.geomspace(0.1*D/(Dmax+Ob), 15, NT); w = np.geomspace(0.1, 10*Ob/D, NW)
    tau, om = t*hbar/D, w*D/hbar
    y = np.geomspace(1, Dmax/D, 400)[:, None]
    gam, e1 = fit(np.exp(-y*t), 2*y/(y**2+w**2))
    y = np.geomspace(1, Ob/D, 400)[:, None]
    xi, e2 = fit(2*y/(y**2+w**2), np.exp(-y*t))
    Go = np.array([mm(fo*np.exp(-xo*s/hbar), fo.T) for s in tau])
    Gv = np.array([mm(fv*np.exp(-xv*s/hbar), fv.T) for s in tau])
    X = -2*mm(gam/D, (Go*Gv).reshape(NT, -1)).reshape(NW, nk, nk)
    Wc = np.empty_like(X)
    for k in range(NW):
        VX = mm(V, X[k]); Wc[k] = np.linalg.solve(np.eye(nk)-VX, mm(VX, V))
        ops[0] += 4*nk**3/3
    Wt = -mm(xi*D, Wc.reshape(NW, -1)).reshape(NT, nk, nk)
    So = np.array([mm(f.T, mm(Go[j]*Wt[j], f)) for j in range(NT)])
    Sv = np.array([mm(f.T, mm(Gv[j]*Wt[j], f)) for j in range(NT)])
    ys = np.geomspace(1.5, (Dmax+Ob)/D, 400)[:, None]
    def sigma(E):
        z = (E-mu)/D
        wt, _ = fit(np.exp(-ys*t), np.hstack([1/(ys+z), 1/(ys-z)]))
        return (np.tensordot(wt[0], So, 1)-np.tensordot(wt[1], Sv, 1))/D
    return sigma, dict(mu=mu, D=D, Dmax=Dmax, Ob=Ob, tau=tau, om=om, X=X, err=max(e1, e2))

def poles(eri, eps, no):
    """Reference: Casida diagonalisation in pair space, Sigma_c as a pole sum."""
    n = len(eps); dl = (eps[no:][None, :]-eps[:no][:, None]).ravel()
    B = eri.reshape(n, n, n, n)[:, :, :no, no:].reshape(n, n, -1)
    K = B[:no, no:].reshape(len(dl), -1); r = np.sqrt(dl)
    o2, Zs = np.linalg.eigh(np.diag(dl**2)+4*r[:, None]*K*r)
    Om = np.sqrt(o2); w = np.sqrt(2)*B @ (r[:, None]*Zs/np.sqrt(Om))
    sg = np.where(np.arange(n) < no, 1.0, -1.0)
    den = lambda E: 1/(E-eps[:, None]+sg[:, None]*Om)
    return (lambda E: np.einsum('nqs,mqs->nm', w*den(E), w)), Om

def qp(sigma, eps, n):
    return newton(lambda u: u-eps[n]/e-sigma(u*e)[n, n].real/e, eps[n]/e, tol=1e-8)

x, v, eps, phi, no = chain(4, True)
ng, N = phi.shape; hm, lm = no-1, no
print(f"inputs: bond {BOND:.2e} m, contact {CONTACT:.2e} m, softening {SOFT:.2e} m")
print(f"inputs: walls {LEFT:.2e} m, {RIGHT:.2e} m, spacing {H:.2e} m, guess width {SIG0:.1e} m")
print(f"e^2/(4 pi eps0) = {KE2:.5e} J m ; 1 eV = {e:.5e} J ; hbar = {hbar:.5e} J s")
print(f"N = {N}, N_occ = {no}, N_g = {ng}, distinct pairs = {N*(N+1)//2}, "
      f"N_tau = {NT}, N_omega = {NW}")
print(f"HF HOMO = {eps[hm]/e:.5f} eV = {eps[hm]:.5e} J")
print(f"HF LUMO = {eps[lm]/e:.5f} eV = {eps[lm]:.5e} J")

# steps 1-3 against the explicit pair matrix
Z = np.einsum('gp,gq->pqg', phi, phi).reshape(N*N, ng)
S = Z.T @ Z
assert abs(S-(phi @ phi.T)**2).max() < 1e-11*S.max()
p40, z40, _, res40, dp = isdf(phi, v, 0, 40)
R, pq = qr(Z, mode='r', pivoting=True)
assert (pq[:20] == p40[:20]).all()
assert np.allclose(np.diag(R)[:20]**2, dp[:20], rtol=1e-8, atol=0)
zls = np.linalg.lstsq(Z[:, p40], Z, rcond=None)[0].T
assert abs(zls-z40).max() < 1e-7 and abs(z40[p40]-np.eye(40)).max() < 1e-8
r_exp = np.linalg.norm(Z-Z[:, p40] @ zls.T)**2
assert abs(r_exp/res40-1) < 1e-6
print("first five points (m):", " ".join(f"{u:.3e}" for u in x[p40[:5]]))
print(f"N_k = 40: relative residual explicit {np.sqrt(r_exp)/np.linalg.norm(Z):.6f}, "
      f"from Cholesky trace {np.sqrt(res40/np.trace(S)):.6f}")

# integrals and exchange
piv, zeta, V, res, _ = isdf(phi, v, TOL); nk = len(piv); f = phi[piv]
assert nk < 0.8*ng
eri = H**2*Z @ v @ Z.T; eri_f = Z[:, piv] @ V @ Z[:, piv].T
derr = abs(eri-eri_f).max()/e; assert derr < 1e-3
hh = hm*N+hm
print(f"tol {TOL:.0e}: N_k = {nk}, N_k/N = {nk/N:.3f}, max|zeta| = {abs(zeta).max():.3f}, "
      f"relative residual {np.sqrt(max(res, 0)/np.trace(S)):.2e}")
print(f"(HH|HH) exact {eri[hh, hh]/e:.6f} eV, fitted {eri_f[hh, hh]/e:.6f} eV; "
      f"max integral error {derr:.1e} eV")
sx = -H**2*phi.T @ ((phi[:, :no] @ phi[:, :no].T)*v) @ phi
sx_f = -f.T @ ((f[:, :no] @ f[:, :no].T)*V) @ f
assert abs(sx-sx_f).max()/e < 1e-3
print(f"Sigma_x HOMO exact {sx[hm, hm]/e:.6f} eV, fitted {sx_f[hm, hm]/e:.6f} eV; "
      f"matrix error {abs(sx-sx_f).max()/e:.1e} eV")

# space-time GW
sig, inf = spacetime(eps, f, V, no)
sig_ex, Om = poles(eri, eps, no); sig_fp, Omf = poles(eri_f, eps, no)
assert inf['err'] < 1e-6
assert Omf.min() >= inf['D']*(1-1e-9) and Omf.max() <= inf['Ob']
print(f"mu = {inf['mu']/e:.5f} eV, Delta_min = {inf['D']/e:.5f} eV, "
      f"Delta_max = {inf['Dmax']/e:.4f} eV")
print(f"Omega_min = {Om.min()/e:.4f} eV, Omega_max = {Om.max()/e:.4f} eV, "
      f"bound = {inf['Ob']/e:.4f} eV")
print(f"tau from {inf['tau'][0]:.3e} to {inf['tau'][-1]:.3e} s; omega from "
      f"{inf['om'][0]:.3e} to {inf['om'][-1]:.3e} rad/s")
print(f"largest transform fit error (dimensionless) {inf['err']:.1e}")
print(f"real-axis window {(eps[hm]-Om.min())/e:.3f} to {(eps[lm]+Om.min())/e:.3f} eV")
dl = (eps[no:][None, :]-eps[:no][:, None]).ravel()
rho = np.einsum('gi,ga->gia', phi[:, :no], phi[:, no:]).reshape(ng, -1)
xerr = 0
for k in (0, 10, 20):
    Xd = -(rho[piv]*(4*dl/(dl**2+(hbar*inf['om'][k])**2))) @ rho[piv].T
    xerr = max(xerr, abs(Xd-inf['X'][k]).max()/abs(Xd).max())
assert xerr < 1e-5
print(f"X from Hadamard product vs pair sum: relative error {xerr:.1e}")
Ei = inf['mu']+5j*e
gx, gw = np.polynomial.legendre.leggauss(48); conv = 0
ph = phi*phi[:, [hm]]
for u, wq in zip(gx, gw):                    # definition: -(1/2pi) int G W_c on fine grid
    nu = 10*e*(1+u)/(1-u); jac = 20*e/(1-u)**2
    vchi = -H**2*(v @ (rho*(4*dl/(dl**2+nu**2)))) @ rho.T
    Wg = np.linalg.solve(np.eye(ng)-vchi, vchi @ v)
    wm = H**2*((Wg @ ph)*ph).sum(0)
    conv += -wq*jac/(2*pi)*(wm*(1/(Ei+1j*nu-eps)+1/(Ei-1j*nu-eps))).sum()
a, b, c = sig(Ei), sig_fp(Ei), sig_ex(Ei)
assert abs(conv-c[hm, hm])/e < 1e-6
assert abs(a-b).max()/e < 1e-5 and abs(a-c).max()/e < 1e-3
print("Sigma_c HOMO at E = mu + i 5 eV (eV):")
for name, val in (("convolution", conv), ("Casida poles", c[hm, hm]), ("space-time", a[hm, hm])):
    print(f"  {name:13s} {val.real/e:+.6f} {val.imag/e:+.6f} i")
print(f"  full-matrix error: grids only {abs(a-b).max()/e:.1e} eV, total {abs(a-c).max()/e:.1e} eV")
ref = [qp(sig_ex, eps, n) for n in (hm, lm)]
for n, r0, name in zip((hm, lm), ref, ("HOMO", "LUMO")):
    q = qp(sig, eps, n); assert abs(q-r0) < 1e-3 and abs(q-qp(sig_fp, eps, n)) < 1e-5
    print(f"QP {name}: exact {r0:.6f} eV, space-time {q:.6f} eV = {q*e:.5e} J, "
          f"shift {q-eps[n]/e:+.5f} eV")
print(f"QP gap exact {ref[1]-ref[0]:.5f} eV = {(ref[1]-ref[0])*e:.5e} J")
errs = []
for tol in (1e-2, 1e-4, 1e-6, 1e-8):
    pv, _, Vt, _, _ = isdf(phi, v, tol); s2, _ = spacetime(eps, phi[pv], Vt, no)
    dq = [qp(s2, eps, n)-r0 for n, r0 in zip((hm, lm), ref)]; errs.append(max(map(abs, dq)))
    print(f"tol {tol:.0e}: N_k = {len(pv):3d}, QP error HOMO {dq[0]:+.1e} eV, LUMO {dq[1]:+.1e} eV")
assert errs[-1] < errs[0]

# growth with chain length (one-shot Fock orbitals), matrix products counted, solvers estimated
rows = []
for nd in (2, 4, 8, 16):
    _, vv, ee, pp, oo = chain(nd, False); ops[0] = 0.0
    pv, _, Vt, _, _ = isdf(pp, vv, TOL); spacetime(ee, pp[pv], Vt, oo)
    n = len(ee); quart = float(NW)*oo*(n-oo)*len(pv)**2; rows.append((len(pv), ops[0], quart))
    print(f"dimers {nd:2d}: N {n:3d}, N_g {len(pp):3d}, N_k {len(pv):3d}, N_k/N {len(pv)/n:.2f}, "
          f"ops {ops[0]:.3e}, pair-sum X {quart:.3e}")
ratio = rows[3][0]/rows[2][0]; ex = np.log2(rows[3][1]/rows[2][1])
assert 1.7 < ratio < 2.15 and 2.4 < ex < 3.1
print(f"8 -> 16 dimers: N_k ratio {ratio:.3f}, counted exponent {ex:.3f}, "
      f"pair-sum exponent {np.log2(rows[3][2]/rows[2][2]):.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
inputs: bond 2.70e-10 m, contact 4.00e-10 m, softening 1.00e-10 m
inputs: walls 5.00e-10 m, 6.00e-10 m, spacing 1.50e-11 m, guess width 6.0e-11 m
e^2/(4 pi eps0) = 2.30708e-28 J m ; 1 eV = 1.60218e-19 J ; hbar = 1.05457e-34 J s
N = 32, N_occ = 4, N_g = 224, distinct pairs = 528, N_tau = 24, N_omega = 24
HF HOMO = -7.89171 eV = -1.26439e-18 J
HF LUMO = -1.79894 eV = -2.88223e-19 J
first five points (m): 3.300e-09 7.500e-11 3.195e-09 1.800e-10 4.950e-10
N_k = 40: relative residual explicit 0.444910, from Cholesky trace 0.444910
tol 1e-08: N_k = 75, N_k/N = 2.344, max|zeta| = 1.375, relative residual 3.39e-05
(HH|HH) exact 4.055881 eV, fitted 4.055889 eV; max integral error 8.0e-05 eV
Sigma_x HOMO exact -8.778430 eV, fitted -8.778441 eV; matrix error 6.8e-05 eV
mu = -4.84533 eV, Delta_min = 6.09277 eV, Delta_max = 42.0814 eV
Omega_min = 6.3262 eV, Omega_max = 42.1478 eV, bound = 43.2303 eV
tau from 7.715e-19 to 1.620e-15 s; omega from 9.257e+14 to 6.568e+17 rad/s
largest transform fit error (dimensionless) 3.4e-09
real-axis window -14.218 to 4.527 eV
X from Hadamard product vs pair sum: relative error 8.1e-10
Sigma_c HOMO at E = mu + i 5 eV (eV):
  convolution   -0.425981 -0.270511 i
  Casida poles  -0.425981 -0.270511 i
  space-time    -0.425981 -0.270511 i
  full-matrix error: grids only 5.2e-12 eV, total 5.4e-06 eV
QP HOMO: exact -8.143893 eV, space-time -8.143893 eV = -1.30480e-18 J, shift -0.25218 eV
QP LUMO: exact -1.890456 eV, space-time -1.890455 eV = -3.02884e-19 J, shift -0.09151 eV
QP gap exact 6.25344 eV = 1.00191e-18 J
tol 1e-02: N_k =  63, QP error HOMO -1.1e-06 eV, LUMO -9.9e-06 eV
tol 1e-04: N_k =  63, QP error HOMO -1.1e-06 eV, LUMO -9.9e-06 eV
tol 1e-06: N_k =  64, QP error HOMO -5.7e-07 eV, LUMO -7.1e-06 eV
tol 1e-08: N_k =  75, QP error HOMO -5.3e-07 eV, LUMO +1.6e-06 eV
dimers  2: N  16, N_g 135, N_k  39, N_k/N 2.44, ops 1.063e+07, pair-sum X 1.022e+06
dimers  4: N  32, N_g 224, N_k  77, N_k/N 2.41, ops 7.326e+07, pair-sum X 1.594e+07
dimers  8: N  64, N_g 403, N_k 151, N_k/N 2.36, ops 5.240e+08, pair-sum X 2.452e+08
dimers 16: N 128, N_g 760, N_k 292, N_k/N 2.28, ops 3.728e+09, pair-sum X 3.667e+09
8 -> 16 dimers: N_k ratio 1.934, counted exponent 2.831, pair-sum exponent 3.903
ALL CHECKS PASSED
```
